# Measurement-delay bias of the time exponent in bias temperature instability

## Premises and conventions

The quantity of interest is the magnitude $S$ of the threshold-voltage shift of a transistor under constant gate bias and constant temperature. It is counted from the threshold voltage before stress. Two readout schemes are treated, and both rest on the same growth law.

**Growth.** At stress time $t$ the shift present in the device is

$$S(t)=A\left(\frac{t}{\tau}\right)^{n},\qquad A>0,\quad n>0 .$$

Here $\tau$ is a fixed reference time and $A$ is the shift at $t=\tau$, so that $A$ is a voltage and $n$ a pure number.

**Delayed readout.** The stress bias is removed at stress time $t$, and the threshold voltage is read a time $t_M>0$ later. The reading itself takes no time. During the delay the shift recovers to the fraction

$$r=\frac{1}{1+u},\qquad u=Bx^{\beta},\qquad x=\frac{t_M}{t},\qquad B>0,\quad \beta>0 .$$

The recovery bias, $B$ and $\beta$ are the same for all stress times. Each stress time belongs to a separate, identical device stressed without interruption, so no earlier recovery enters.

**On-the-fly readout.** The stress bias stays on, and no recovery occurs. The first value is taken at a time $t_0>0$ after the start of stress and serves as the reference. Later values, at $t>t_0$, are reported as differences from it.

**Apparent exponent.** For any reported positive shift $Y(t)$, the local apparent exponent is the slope in a double-logarithmic plot,

$$n_{\rm app}(t)=\frac{d\ln Y}{d\ln t}=\frac{t}{Y}\frac{dY}{dt}.$$

For $Y=S$ it equals $n$. The bias of a readout scheme is $n_{\rm app}-n$.

## Delayed readout at fixed delay

The reported shift is the product of the true shift and the remaining fraction,

$$M(t)=A\left(\frac{t}{\tau}\right)^{n}\frac{1}{1+u}.$$

Its logarithm is

$$\ln M=\ln A+n\ln\frac{t}{\tau}-\ln(1+u).$$

The delay $t_M$ is fixed, so $\ln x=\ln t_M-\ln t$ has the derivative $-1$ with respect to $\ln t$. From $\ln u=\ln B+\beta\ln x$ it follows that

$$\frac{du}{d\ln t}=u\,\frac{d\ln u}{d\ln t}=-\beta u .$$

Differentiating $\ln M$ term by term gives

$$n_{\rm app}=n-\frac{1}{1+u}\frac{du}{d\ln t}=n+\frac{\beta u}{1+u},$$

or, written out,

$$\boxed{\,n_{\rm app}=n+\frac{\beta B x^{\beta}}{1+Bx^{\beta}}\,},\qquad x=\frac{t_M}{t}.$$

Since $u/(1+u)=1-r$, the same result reads

$$n_{\rm app}-n=\beta(1-r).$$

The bias is the recovery exponent times the fraction of the shift lost before the reading. It is positive because a fixed delay is a larger part of a short stress time than of a long one. Early readings therefore lose a larger fraction than late ones, and the curve is steepened.

The fraction $u/(1+u)$ rises from 0 to 1 as $u$ runs from 0 to infinity. Hence

$$n<n_{\rm app}<n+\beta .$$

The lower bound is approached for $t_M/t\to0$ and the upper one for $t_M/t\to\infty$.

### Curvature of the biased plot

One more derivative shows how far the biased curve departs from a straight line. With $d[u/(1+u)]/du=1/(1+u)^2$ and $du/d\ln t=-\beta u$,

$$\frac{dn_{\rm app}}{d\ln t}=-\frac{\beta^{2}u}{(1+u)^{2}}<0 .$$

The slope falls with stress time. The size of the curvature is bounded through the identity

$$\frac14-\frac{u}{(1+u)^2}=\frac{(1-u)^2}{4(1+u)^2}\ge0 .$$

Integration over $\ln t$ from $t_1$ to a later time $t_2$ then gives

$$0<n_{\rm app}(t_1)-n_{\rm app}(t_2)\le\frac{\beta^2}{4}\ln\frac{t_2}{t_1}.$$

The curvature is of second order in $\beta$, whereas the bias is of first order. At $u=1$, where the curvature is largest, the bias is $\beta/2$. A nearly straight plot is therefore no proof of an unbiased exponent.

### Exponent from two readouts

Let $M_1,M_2$ and $r_1,r_2$ be the readings and remaining fractions at $t_1<t_2$. The exponent of the power law through both readings is

$$m=\frac{\ln(M_2/M_1)}{\ln(t_2/t_1)}.$$

By the fundamental theorem of calculus this is the mean of the local exponent over logarithmic time,

$$m=\frac{1}{\ln(t_2/t_1)}\int_{\ln t_1}^{\ln t_2}n_{\rm app}\,d\ln t .$$

Because $n_{\rm app}$ falls with time, $m$ lies between $n_{\rm app}(t_2)$ and $n_{\rm app}(t_1)$. Inserting $M_i=A(t_i/\tau)^n r_i$ in the definition of $m$ gives the closed form

$$m=n+\frac{\ln(r_2/r_1)}{\ln(t_2/t_1)} .$$

### Removing the bias

The bias came from the change of $x$ with stress time. If the delay is instead made proportional to the stress time, $t_M=x_0t$ with constant $x_0$, then $u$ and $r$ are constant. The reported shift becomes $M=rA(t/\tau)^n$, and its exponent is $n$. The amplitude is still reduced by the factor $r$.

## On-the-fly readout with a late reference

The shift already present at $t_0$ is contained in the reference and drops out of the reported difference:

$$D(t)=S(t)-S(t_0)=A\,\frac{t^{n}-t_0^{n}}{\tau^{n}},\qquad t>t_0 .$$

The subtracted term is constant, so $t\,dD/dt=nA(t/\tau)^n$. Division by $D$ gives

$$n_{\rm app}=\frac{n\,t^{n}}{t^{n}-t_0^{n}},$$

and after cancelling $t^n$

$$\boxed{\,n_{\rm app}=\frac{n}{1-(t_0/t)^{n}}\,}.$$

With $q=(t_0/t)^n$, which lies between 0 and 1, the bias is

$$n_{\rm app}-n=\frac{nq}{1-q}>0 .$$

It also falls with stress time. From $dq/d\ln t=-nq$,

$$\frac{dn_{\rm app}}{d\ln t}=-\frac{n^2q}{(1-q)^2}<0 .$$

### Bounds

Set $L=\ln(t/t_0)>0$ and $z=nL>0$. Then $q=e^{-z}$ and

$$n_{\rm app}=\frac1L\,\frac{z}{1-e^{-z}} .$$

The inequality $e^{-z}>1-z$ gives $1-e^{-z}<z$, so $n_{\rm app}>1/L$. The inequality $e^{z}>1+z$ gives $(1+z)e^{-z}<1$, hence

$$(1+z)(1-e^{-z})=1+z-(1+z)e^{-z}>z ,$$

so $n_{\rm app}<(1+z)/L$. Together with the positive bias,

$$\max\left(n,\frac1L\right)<n_{\rm app}<n+\frac1L ,\qquad L=\ln\frac{t}{t_0}.$$

For $n\to0$ at fixed $L$ the apparent exponent tends to $1/L$, not to zero. A small true exponent is thus hidden behind a floor set by the ratio $t/t_0$ alone.

### Removing the reference

Three values at $t$, $kt$ and $k^2t$ with $k>1$ eliminate the reference, because $S(t_0)$ cancels in their differences:

$$\frac{D(k^2t)-D(kt)}{D(kt)-D(t)}=\frac{k^{2n}-k^{n}}{k^{n}-1}=k^{n}.$$

The true exponent is the logarithm of this ratio divided by $\ln k$.

## Consequence for an extrapolated lifetime

A power law through two delayed readings, continued to later times, is

$$P(t)=M_2\left(\frac{t}{t_2}\right)^{m}.$$

Since $M_2=r_2S(t_2)$, its ratio to the true shift is

$$\frac{P(t)}{S(t)}=r_2\left(\frac{t}{t_2}\right)^{m-n}.$$

The ratio starts below 1 at $t_2$ because part of the shift has recovered. It grows with time because $m>n$. It reaches 1 at

$$t_c=t_2\,r_2^{-1/(m-n)} .$$

By the closed form for $m$, the difference $m-n$ contains the remaining fractions and the stress times alone. The crossing time is therefore independent of $A$ and $n$. The true shift at the crossing is $S_c=S(t_2)(t_c/t_2)^n$.

Let the lifetime be the time at which the shift reaches a limit $S_f$, with $S_f>S(t_2)$. The true and the extrapolated lifetimes follow by solving $S(t)=S_f$ and $P(t)=S_f$:

$$t_f=t_2\left(\frac{S_f}{S(t_2)}\right)^{1/n},\qquad t_P=t_2\left(\frac{S_f}{M_2}\right)^{1/m}.$$

If $S_f<S_c$, then $t_f<t_c$, and at $t_f$ the extrapolation is still below the limit. It reaches the limit later, so $t_P>t_f$ and the lifetime is overestimated. If $S_f>S_c$, the same argument with reversed signs gives $t_P<t_f$. The lost amplitude and the raised exponent act in opposite directions, and the limit decides which one prevails.

## Numerical illustration: a 4H-SiC MOSFET read hours after stress

Consider a model 4H-SiC MOSFET in a qualification test with readouts after 100 h and 1000 h of stress. Each threshold voltage is read 2 h after the stress bias is removed. The growth exponent $n$ = 0.2, the recovery parameters $B$ = 1.5 and $\beta$ = 0.2, and the true shift of 0.3 V at the second readout are assumed. For comparison, an identical device is read on the fly with its reference taken at $t_0$ = 1 s.

For the delayed readout, $u=B(t_M/t)^\beta$ is 0.686 at the first and 0.433 at the second stress time. The formulas above then give the following values.

| Quantity | First readout | Second readout |
|---|---|---|
| True shift $S$ (mV) | 189 | 300 |
| Remaining fraction $r$ | 0.593 | 0.698 |
| Delayed reading $M$ (mV) | 112 | 209 |
| Local exponent, delayed | 0.281 | 0.260 |
| On-the-fly difference $D$ (mV) | 175 | 285 |
| Local exponent, on the fly | 0.217 | 0.210 |

The power law through the two delayed readings has the exponent $m$ = 0.271, against the true value of 0.2. The corresponding exponent from the two on-the-fly differences is 0.213. With these parameters the delay of hours causes the larger bias of the two.

Between the readouts the local exponent of the delayed curve falls by 0.0210, within the bound $(\beta^2/4)\ln(t_2/t_1)$ = 0.0230. This change is smaller than the bias $m-n$ = 0.0707.

If the delay at the second readout is lengthened to 20 h, in proportion to the stress time, the second reading becomes 178 mV. The two readings then give the exponent 0.200, which is the true one.

The extrapolation of the original delayed readings meets the true shift at $t_c$ = 1.62 × 10⁵ h, where the shift is $S_c$ = 0.830 V. For a limit of 0.6 V, which lies below $S_c$, the extrapolated lifetime is 4.89 × 10⁴ h and the true one 3.20 × 10⁴ h. The lifetime is overestimated by a factor of 1.53, although the apparent exponent is too large. For a limit of 1 V, which lies above $S_c$, the extrapolation gives 3.23 × 10⁵ h against a true 4.12 × 10⁵ h, and the lifetime is underestimated.